# Which boundary term belongs in the coherent-state path integral of a driven oscillator?

**Question**

I want the propagator of a driven oscillator,

$$H(t)=\hbar\left[\omega a^\dagger a+f(t)\,a^\dagger+f^*(t)\,a\right],$$

between coherent states. I put the classical path into $-\int_0^T(\bar z\dot z+ih)\,dt$, where $h=\omega\bar z z+f\bar z+f^*z$. For $f=0$ this gives zero, hence a propagator equal to 1, although $\langle z_f|e^{-i\omega T a^\dagger a}|z_i\rangle$ depends on both labels. What is missing? And how do the phonon sidebands of an electron trap in a gate oxide follow from the correct propagator?

---

**Answer**

The missing piece is the boundary term $\bar z_f\,z(T)$. With it, the classical path gives

$$\boxed{\begin{aligned}K(\bar z_f,z_i;T)=\exp\Big[&\bar z_f z_i e^{-i\omega T}-i\bar z_f\int_0^T f(s)e^{-i\omega(T-s)}ds-iz_i\int_0^T f^*(s)e^{-i\omega s}ds\\&-\int_0^T ds\int_0^s du\,f^*(s)f(u)e^{-i\omega(s-u)}\Big].\end{aligned}}\tag{1}$$

I derive this from time slices, prove the limit, and then obtain the sidebands.

## 1. Premises and conventions

- $[a,a^\dagger]=1$, $\omega>0$, and $f$ is a continuous complex function on $[0,T]$ with the dimension of a frequency.
- The zero-point energy $\hbar\omega/2$ is left out of $H$. Restoring it multiplies $K$ by $e^{-i\omega T/2}$.
- Coherent states are unnormalised: $|z\rangle=e^{za^\dagger}|0\rangle=\sum_n \frac{z^n}{\sqrt{n!}}|n\rangle$. Hence $a|z\rangle=z|z\rangle$ and $\langle z|z'\rangle=e^{\bar z z'}$.
- $K(\bar z_f,z_i;T)=\langle z_f|U(T)|z_i\rangle$, where $i\hbar\,\partial_tU=H(t)U$ and $U(0)=1$. The amplitude between normalised states is $e^{-(|z_f|^2+|z_i|^2)/2}K$.

Let $d\mu(z)=\frac{1}{\pi}e^{-|z|^2}\,d\,\mathrm{Re}z\,d\,\mathrm{Im}z$. In polar coordinates the angular integral of $z^m\bar z^n$ vanishes unless $m=n$, and the radial integral then gives $n!$. Therefore

$$\int d\mu(z)\,z^m\bar z^n=n!\,\delta_{mn},\qquad \int d\mu(z)\,|z\rangle\langle z|=1.\tag{2}$$

One Gaussian integral is needed. With $z=x+iy$ its exponent separates into $-x^2+(b+c)x$ and $-y^2+i(c-b)y$. Completing both squares gives

$$\int d\mu(z)\,e^{b\bar z+cz}=e^{(b+c)^2/4-(c-b)^2/4}=e^{bc}\tag{3}$$

for all complex $b$ and $c$.

## 2. Time slices

Divide $[0,T]$ into $N$ steps of length $\varepsilon=T/N$, with $t_k=k\varepsilon$ and $f_k=f(t_k)$. In $H$ every $a^\dagger$ stands to the left of every $a$, so

$$\langle z_k|1-\tfrac{i\varepsilon}{\hbar}H(t_k)|z_{k-1}\rangle=e^{\bar z_kz_{k-1}}\left[1-i\varepsilon h_k\right],$$

$$h_k=\omega\bar z_kz_{k-1}+f_k\bar z_k+f_k^*z_{k-1}.$$

At fixed arguments the bracket equals $e^{-i\varepsilon h_k}$ up to terms of order $\varepsilon^2$. I define the sliced path integral with this exponential:

$$K_N=\int\prod_{k=1}^{N-1}d\mu(z_k)\;\exp\sum_{k=1}^{N}\left[\bar z_kz_{k-1}-i\varepsilon h_k\right],\qquad z_0=z_i,\quad \bar z_N=\bar z_f.\tag{4}$$

The integrals are done in the order $k=1,2,\dots,N-1$. Section 4 proves that the limit $N\to\infty$ is the propagator, so the proof does not rest on the fixed-argument estimate.

The ends enter asymmetrically: $z_0$ and $\bar z_N$ are given, while $\bar z_0$ and $z_N$ do not occur in (4).

## 3. Doing the integrals

Write $q=1-i\omega\varepsilon$. The factor belonging to step $k$ is

$$\exp\left[q\bar z_kz_{k-1}-i\varepsilon f_k\bar z_k-i\varepsilon f_k^*z_{k-1}\right].$$

Suppose that the first $k-1$ steps have produced $\exp(A_{k-1}\bar z_{k-1}+B_{k-1})$. The integral over $z_{k-1}$ has the form (3) with

$$b=A_{k-1},\qquad c=q\bar z_k-i\varepsilon f_k^*.$$

It replaces $z_{k-1}$ by $A_{k-1}$, so the result has the same form again, with

$$A_k=qA_{k-1}-i\varepsilon f_k,\qquad B_k=B_{k-1}-i\varepsilon f_k^*A_{k-1}.\tag{5}$$

The first step contains the given number $z_i$ in place of an integration variable. This fixes $A_0=z_i$ and $B_0=0$. Each Gaussian integral contributes a factor 1 besides $e^{bc}$, so no determinant stands in front of the exponential.

Iterating the first recursion gives

$$A_k=q^kz_i-i\varepsilon\sum_{j=1}^{k}q^{k-j}f_j,$$

and inserting this in the second gives

$$B_N=-i\varepsilon z_i\sum_{k=1}^{N}f_k^*q^{k-1}-\varepsilon^2\sum_{k=2}^{N}\sum_{j=1}^{k-1}f_k^*f_j\,q^{k-1-j}.\tag{6}$$

The double sum has $j<k$. This is the origin of the ordering $u<s$ in (1).

Now let $N\to\infty$. Since $\log(1-i\omega\varepsilon)=-i\omega\varepsilon+O(\varepsilon^2)$ and $k\le N=T/\varepsilon$, one has $q^k=e^{-i\omega t_k}[1+O(\varepsilon)]$ uniformly in $k$. The sums become Riemann integrals of continuous functions. At time $t$ the limit of $A_k$ is

$$\alpha(t)=z_ie^{-i\omega t}-i\int_0^tf(u)e^{-i\omega(t-u)}du,\tag{7}$$

and the limit of $B_N$ is

$$B(T)=-i\int_0^Tf^*(s)\,\alpha(s)\,ds.\tag{8}$$

Thus $K_N\to\exp[\bar z_f\alpha(T)+B(T)]$. Substituting (7) in both terms gives the four terms of (1).

## 4. Proof that the limit is the propagator

Consider the vector $|\psi(t)\rangle=e^{B(t)}e^{\alpha(t)a^\dagger}|0\rangle$, where $B(t)$ is (8) with upper limit $t$. Differentiating (7) and (8) gives

$$i\dot\alpha=\omega\alpha+f,\qquad i\dot B=f^*\alpha.$$

Therefore

$$i\,\partial_t|\psi\rangle=\left(i\dot B+i\dot\alpha\,a^\dagger\right)|\psi\rangle=\left(f^*\alpha+\omega\alpha\,a^\dagger+f\,a^\dagger\right)|\psi\rangle.$$

Since $a|\psi\rangle=\alpha|\psi\rangle$, the right-hand side is $(\omega a^\dagger a+fa^\dagger+f^*a)|\psi\rangle=H|\psi\rangle/\hbar$. At $t=0$ the vector is $|z_i\rangle$.

The difference of two solutions with the same initial vector has constant norm, because $H$ is symmetric. That norm is zero at $t=0$, so the solutions coincide. Hence $|\psi(T)\rangle=U(T)|z_i\rangle$, and

$$K=\langle z_f|\psi(T)\rangle=e^{\bar z_f\alpha(T)+B(T)}.$$

This proves (1).

## 5. Where the boundary term sits

The measures in (4) contribute $-\sum_{k=1}^{N-1}\bar z_kz_k$. Combined with the overlaps, this is

$$\sum_{k=1}^{N}\bar z_kz_{k-1}-\sum_{k=1}^{N-1}\bar z_kz_k=\bar z_fz_{N-1}-\sum_{k=1}^{N-1}\bar z_k(z_k-z_{k-1}).$$

The last overlap has no measure factor to pair with, and it survives as the boundary term. In continuum notation the exponent is

$$\Phi=\bar z_fz(T)-\int_0^T\left(\bar z\dot z+ih\right)dt.\tag{9}$$

Integrating half of the derivative term by parts, with $z(0)=z_i$ and $\bar z(T)=\bar z_f$, gives the symmetric form

$$\Phi=\tfrac12\left[\bar z_fz(T)+\bar z(0)z_i\right]+\int_0^T\left[\tfrac12(\dot{\bar z}z-\bar z\dot z)-ih\right]dt.$$

The boundary term is also what makes the variation consistent. Treat $z$ and $\bar z$ as independent functions. Varying $\bar z$ in (9) gives $\dot z=-i\omega z-if$. Varying $z$ with $\delta z(0)=0$ gives

$$\delta\Phi=\left[\bar z_f-\bar z(T)\right]\delta z(T)+\int_0^T\left(\dot{\bar z}-i\omega\bar z-if^*\right)\delta z\,dt.$$

The end contribution vanishes for arbitrary $\delta z(T)$ because $\bar z(T)=\bar z_f$. Without the boundary term, $-\bar z_f\,\delta z(T)$ would remain.

The equation for $z$ with $z(0)=z_i$ has the solution $z(t)=\alpha(t)$. On this path $\bar z(\dot z+i\omega z+if)=0$, so (9) reduces to

$$\Phi_{\rm cl}=\bar z_f\alpha(T)-i\int_0^Tf^*(s)\alpha(s)\,ds,$$

which is the exponent of (1). Your integral is the second term alone. It contains no $\bar z_f$, and it vanishes for $f=0$. The first term then supplies $\bar z_fz_ie^{-i\omega T}$.

## 6. Excitation from the vacuum

Set $z_i=0$ and define

$$J=\int_0^Tf(s)e^{i\omega s}ds,\qquad D=\int_0^Tds\int_0^sdu\,f^*(s)f(u)e^{-i\omega(s-u)}.$$

Equation (1) becomes $K=e^{-D}\exp(-i\bar z_fe^{-i\omega T}J)$. Since $\langle z_f|n\rangle=\bar z_f^n/\sqrt{n!}$, the coefficient of $\bar z_f^n/\sqrt{n!}$ in $K$ is the amplitude

$$\langle n|U(T)|0\rangle=e^{-D}\,\frac{(-ie^{-i\omega T}J)^n}{\sqrt{n!}}.$$

Its modulus requires $D+D^*$. In $D^*$, exchange the names $s$ and $u$. The integrand becomes that of $D$, and the domain becomes $s<u$. The two triangles fill the square, on which the integrand factorises:

$$D+D^*=\int_0^Tf^*(s)e^{-i\omega s}ds\int_0^Tf(u)e^{i\omega u}du=|J|^2.$$

Hence

$$\boxed{P_n=e^{-|J|^2}\frac{|J|^{2n}}{n!},\qquad \langle n\rangle=\left|\int_0^Tf(s)e^{i\omega s}ds\right|^2.}\tag{10}$$

## 7. Phonon sidebands of a trap

Take a model trap in a gate oxide with two bound electronic levels and one phonon mode. Its premises are:

- In the lower level the phonon Hamiltonian is $H_g=\hbar\omega a^\dagger a$.
- In the upper level it is $H_e=E_v+\hbar\omega a^\dagger a+\hbar g(a+a^\dagger)$ with real $g$.
- The transition dipole does not depend on the phonon coordinate.
- The phonon mode starts in its vacuum.

Here $E_v=\langle0|H_e|0\rangle$ is the vertical transition energy. By Fermi's golden rule, the absorption line normalised to unit area is

$$L(E)=\frac{1}{2\pi\hbar}\int_{-\infty}^{\infty}dt\,e^{iEt/\hbar}\langle0|e^{-iH_et/\hbar}|0\rangle.$$

The matrix element is $e^{-iE_vt/\hbar}K(0,0;t)$ with constant drive $f=g$. The required double integral is

$$\int_0^tds\int_0^sdu\,e^{-i\omega(s-u)}=\int_0^tds\,\frac{1-e^{-i\omega s}}{i\omega}=-\frac{it}{\omega}+\frac{1-e^{-i\omega t}}{\omega^2}.$$

With the Huang–Rhys factor $S=g^2/\omega^2$ this gives

$$K(0,0;t)=e^{iS\omega t}\,e^{-S(1-e^{-i\omega t})}=e^{-S}\sum_{n=0}^{\infty}\frac{S^n}{n!}e^{-i(n-S)\omega t}.$$

For negative $t$ the matrix element is the complex conjugate of its value at $|t|$, and the series has this property. The time integral therefore yields

$$L(E)=\sum_{n=0}^{\infty}W_n\,\delta(E-E_v+E_R-n\hbar\omega),\qquad W_n=e^{-S}\frac{S^n}{n!},\quad E_R=S\hbar\omega.\tag{11}$$

The zero-phonon line lies at $E_v-E_R$. A Poisson distribution has mean $S$ and variance $S$, so the centroid of the line is $E_v$ and its standard deviation is $\sqrt S\,\hbar\omega$.

Equation (10) answers a different question. Let the electron be promoted suddenly at time 0 and returned suddenly at time $\tau$. The phonons of $H_g$ left behind are Poissonian with mean

$$\langle n\rangle=g^2\left|\int_0^\tau e^{i\omega s}ds\right|^2=4S\sin^2\frac{\omega\tau}{2}.\tag{12}$$

The sidebands in (11) are labelled by eigenstates of $H_e$, whereas (12) counts quanta of $H_g$. This is why the two means differ.

## 8. Numbers for the model trap

I assume a phonon energy $\hbar\omega$ of 40 meV, a relaxation energy $E_R$ of 0.26 eV and a vertical energy $E_v$ of 3 eV. Then

$$S=\frac{E_R}{\hbar\omega},$$

which has the value 6.50. Equation (11) gives these lines:

| Phonons $n$ | Photon energy (eV) | Weight $W_n$ |
|---|---|---|
| 0 | 2.74 | 0.00150 |
| 3 | 2.86 | 0.0688 |
| 6 | 2.98 | 0.157 |
| 9 | 3.10 | 0.0858 |
| 12 | 3.22 | 0.0179 |

Because $W_n/W_{n-1}=S/n$, the weights rise while $n<S$ and fall once $n>S$. Here $S$ lies between 6 and 7, so the strongest line is $n=6$. The standard deviation of the whole sideband distribution is 0.102 eV.

For an assumed stay of 2 × 10⁻¹⁴ s in the upper level, (12) gives a mean of 8.48 phonons after the return. The probability that the mode is then found in its vacuum is $e^{-\langle n\rangle}$, here 2.08 × 10⁻⁴. These values belong to the model trap with the assumed parameters.